# Why exponential edge roughness needs a cutoff in second-order resistance theory: a numerical check

```python
"""
Result under test: a conducting strip of mean width W with rough edges has,
to second order in the edge displacement, the relative resistance penalty
    (1/W) * integral dk/2pi [ k coth(kW) (S1 + S2) - 2 Re(S12) k/sinh(kW) ].
For edges with autocorrelation sigma^2 exp(-|r|/xi) it grows as the logarithm
of the upper wavenumber K, although the full Laplace problem stays finite.
Symbols: sigma = rms edge displacement, xi = correlation length,
S = edge power spectrum, K = cutoff wavenumber, ell = electron mean free path.
Finite elements for the stream function bound the resistance from above;
finite elements for the electric potential bound it from below.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import digamma


def solve_spd(matrix, rhs):
    lu = splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
              diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    return lu.solve(rhs)


def resistance_bounds(bottom, top, length, width, eta):
    """Lower and upper bound of R/R0 for a periodic polygonal strip."""
    nx, ny = len(top), len(eta) - 1
    i, j = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")
    i, j = i.ravel(), j.ravel()
    corners = [(i, j), (i + 1, j), (i + 1, j + 1), (i, j + 1)]
    rows, cols, vals = [], [], []
    n_nodes = nx * (ny + 1)
    load = np.zeros(n_nodes)
    area = 0.0
    for tri in ((0, 1, 2), (0, 2, 3)):
        node, x, y = [], [], []
        for c in tri:
            ci, cj = corners[c]
            cw = ci % nx
            node.append(cw * (ny + 1) + cj)
            x.append(ci * length / nx)
            y.append(bottom[cw] + eta[cj] * (top[cw] - bottom[cw]))
        b = [y[1] - y[2], y[2] - y[0], y[0] - y[1]]
        c = [x[2] - x[1], x[0] - x[2], x[1] - x[0]]
        twice = (x[1]-x[0])*(y[2]-y[0]) - (x[2]-x[0])*(y[1]-y[0])
        assert twice.min() > 0
        area += twice.sum() / 2
        for p in range(3):
            load += np.bincount(node[p], b[p] / (2 * length), n_nodes)
            for q in range(3):
                rows.append(node[p])
                cols.append(node[q])
                vals.append((b[p]*b[q] + c[p]*c[q]) / (2 * twice))
    stiff = coo_matrix((np.concatenate(vals),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(n_nodes, n_nodes)).tocsr()
    # potential: unit drop over one period, insulating edges
    chi = solve_spd(stiff[1:, 1:], load[1:])
    conductance = area / length**2 - load[1:] @ chi
    lower = width / (length * conductance)
    # stream function: 0 on the bottom edge, 1 on the top edge
    psi = np.tile(eta, nx)
    level = np.tile(np.arange(ny + 1), nx)
    free = np.where((level > 0) & (level < ny))[0]
    residual = stiff @ psi
    corr = solve_spd(stiff[free][:, free], residual[free])
    upper = (psi @ residual - residual[free] @ corr) * width / length
    return lower, upper


def spectrum(k, sigma, xi):
    return 2 * sigma**2 * xi / (1 + (k * xi)**2)


def integrate_k(func, xi, k_max):
    """Integral dk/2pi over -k_max..k_max of an even function."""
    def mapped(u):
        return func(np.expm1(u) / xi) * np.exp(u) / xi
    return quad(mapped, 0, np.log1p(k_max * xi), limit=400,
                epsabs=0, epsrel=1e-10)[0] / np.pi


def edge_penalty(sigma, xi, width, k_max):
    return integrate_k(lambda k: spectrum(k, sigma, xi) * k
                       / np.tanh(k * width) / width, xi, k_max)


def edge_penalty_closed(sigma, xi, width, k_max):
    z = width / (np.pi * xi)
    return 2 * sigma**2 / (np.pi * xi * width) * (
        0.5 * np.log1p((k_max * xi)**2) + np.log(z) - 0.5 / z - digamma(z))


# ---- kernel for two partly correlated edges, by finite elements ----
length, width, amp, nx = 6.0, 1.0, 0.003, 192
xs = np.arange(nx) * length / nx
k1 = 2 * np.pi / length
top_h = amp * (np.cos(k1*xs) + 0.5*np.cos(3*k1*xs + 1.0))
bot_h = amp * (0.7*np.cos(k1*xs + 0.4) + 0.3*np.sin(2*k1*xs))
eta_sym = (1 - np.cos(np.pi * np.linspace(0, 1, 41))) / 2
lo, up = resistance_bounds(bot_h, width + top_h, length, width, eta_sym)
f1, f2 = np.fft.fft(bot_h) / nx, np.fft.fft(top_h) / nx
kk = np.abs(2 * np.pi * np.fft.fftfreq(nx, length / nx))[1:]
self_term = np.sum(kk / np.tanh(kk*width)
                   * (abs(f1[1:])**2 + abs(f2[1:])**2)) / width
cross_term = -2 * np.sum(kk / np.sinh(kk*width)
                         * (f1[1:] * f2[1:].conj()).real) / width
kernel_value = self_term + cross_term
fem_value = (lo + up) / 2 - 1
assert lo <= up
assert abs(fem_value / kernel_value - 1) < 0.015   # cubic terms and mesh
assert abs(fem_value / self_term - 1) > 0.1        # cross term is needed
print("KERNEL TEST, two correlated edges (penalty / amplitude^2, W = 1)")
print(f"finite elements {fem_value/amp**2:.4f}, "
      f"second order {kernel_value/amp**2:.4f}, "
      f"without cross term {self_term/amp**2:.4f}")

# ---- exponential spectrum: small and large amplitude, unit xi ----
length, width = 8.0, 3.0
phases = np.random.default_rng(7).uniform(0, 2*np.pi, 64)
eta_top = 1 - (1 - np.linspace(0, 1, 49))**2.5


def rough_case(sigma, n_modes, sign):
    nx = max(256, 16 * n_modes)
    x = np.arange(nx) * length / nx
    k = 2 * np.pi * np.arange(1, n_modes + 1) / length
    variance = 2 * spectrum(k, sigma, 1.0) / length
    h = sign * (np.sqrt(2*variance)
                @ np.cos(np.outer(k, x) + phases[:n_modes, None]))
    assert width + h.min() > 0
    low, high = resistance_bounds(np.zeros(nx), width + h,
                                  length, width, eta_top)
    second = np.sum(variance * k / np.tanh(k * width)) / width
    narrowest = width / (width + h.min())
    assert low <= high <= narrowest
    return np.array([low - 1, high - 1, second, narrowest - 1])


print("LAPLACE TEST, one rough edge, W = 3 xi, period 8 xi")
small_sigma, large_sigma = 0.005, 0.5
print(f"small sigma = {small_sigma} xi: penalty / (sigma/xi)^2")
for n in (4, 16, 64):
    low, high, second, _ = rough_case(small_sigma, n, 1)
    assert abs((low + high) / 2 / second - 1) < 0.03  # mesh error
    s2 = small_sigma**2
    print(f" K xi = {2*np.pi*n/length:6.2f}: bounds {low/s2:.4f} to "
          f"{high/s2:.4f}, second order {second/s2:.4f}")
print(f"large sigma = {large_sigma} xi: penalty in %, mean of h and -h")
large = {}
for n in (4, 16, 64):
    large[n] = (rough_case(large_sigma, n, 1)
                + rough_case(large_sigma, n, -1)) / 2
    low, high, second, narrow = 100 * large[n]
    print(f" K xi = {2*np.pi*n/length:6.2f}: bounds {low:.2f} to {high:.2f},"
          f" second order {second:.2f}, least-width bound {narrow:.1f}")
assert large[64][1] < large[64][2]
growth_full = (large[64][:2] - large[16][:2]).mean()
growth_second = large[64][2] - large[16][2]
assert growth_full < 0.8 * growth_second
print(f" growth from K xi = {4*np.pi:.1f} to {16*np.pi:.1f}: "
      f"full {100*growth_full:.2f} %, second order {100*growth_second:.2f} %")

# ---- example: ruthenium-like line, rough typical inputs; lengths in nm ----
W, thick, sigma, xi = 20.0, 40.0, 1.0, 20.0
rho_bulk = 8.0            # microohm cm
rho_ell = 5e-16           # ohm m^2
atom_spacing = 0.27       # nm
temp_coeff = 0.004        # per K
line_length = 1000.0      # nm
ell = rho_ell / (rho_bulk * 1e-8) * 1e9

# spectrum from the autocorrelation
k_test = 0.13
direct = 2 * quad(lambda r: sigma**2 * np.exp(-r/xi), 0, np.inf,
                  weight="cos", wvar=k_test)[0]
assert abs(direct / spectrum(k_test, sigma, xi) - 1) < 1e-6

cutoffs = {"1/ell": 1/ell, "2pi/ell": 2*np.pi/ell, "pi/a": np.pi/atom_spacing}
for name in ("2pi/ell", "pi/a"):
    K = cutoffs[name]
    assert abs(edge_penalty(sigma, xi, W, K)
               / edge_penalty_closed(sigma, xi, W, K) - 1) < 1e-6
decade = 2 * (edge_penalty(sigma, xi, W, 1e4)
              - edge_penalty(sigma, xi, W, 1e3))
decade_formula = 4 * sigma**2 / (np.pi * xi * W) * np.log(10)
assert abs(decade / decade_formula - 1) < 1e-5

# spectral tail k^(-1-2 alpha): ratio of successive decade contributions
ratios = {}
for alpha in (0.4, 0.5, 0.6):
    def tail(q, a=alpha):
        return q * (1 + q*q)**(-a - 0.5)
    cum = [integrate_k(tail, 1.0, 10.0**p) for p in (3, 4, 5)]
    ratios[alpha] = (cum[2] - cum[1]) / (cum[1] - cum[0])
    assert abs(ratios[alpha] / 10**(1 - 2*alpha) - 1) < 1e-3

# smooth (Gaussian) autocorrelation: finite, and the real-space identity


def gauss_spectrum(k):
    return np.sqrt(np.pi) * sigma**2 * xi * np.exp(-(k*xi)**2 / 4)


half_norm = integrate_k(lambda k: k * gauss_spectrum(k), xi, 40/xi)
real_space = 2/np.pi * sigma**2 / xi * quad(
    lambda s: -np.expm1(-s*s) / s**2, 0, np.inf)[0]
assert abs(half_norm / real_space - 1) < 1e-6
gauss_penalty = 2 * integrate_k(
    lambda k: gauss_spectrum(k) * k / np.tanh(k*W) / W, xi, 40/xi)


def slope_square(K):
    return integrate_k(lambda k: k*k * spectrum(k, sigma, xi), xi, K)


for K in cutoffs.values():
    formula = 2*sigma**2/(np.pi*xi**2) * (K*xi - np.arctan(K*xi))
    assert abs(slope_square(K) / formula - 1) < 1e-7
K_slope = brentq(lambda K: slope_square(K) - 1, 0.01, 1e3)

# resistivity with diffuse side walls, top and bottom: leading term in ell/w
# and ell/thick, about 1.5 % below the full kinetic value for this line


def rho_line(w):
    return rho_bulk * (1 + 0.375 * ell * (1/w + 1/thick))


r_per_um = rho_line(W) * 1e-8 / (W * thick * 1e-18) * 1e-6
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()
w_samples = W + np.sqrt(2) * sigma * nodes
series = weights @ (W / w_samples) - 1
series_surface = weights @ (rho_line(w_samples)*W/(w_samples*rho_line(W))) - 1
mean_width_var = 2 * 2/line_length**2 * quad(
    lambda r: (line_length - r) * sigma**2 * np.exp(-r/xi),
    0, line_length, points=[xi, 5*xi])[0]

print("EXAMPLE, ruthenium-like line (rough typical inputs)")
print(f"W = {W:.0f} nm, thickness = {thick:.0f} nm, "
      f"sigma = {sigma:.0f} nm, xi = {xi:.0f} nm")
print(f"bulk resistivity = {rho_bulk:.0f} microohm cm, "
      f"resistivity x mean free path = {rho_ell:.0e} ohm m^2")
print(f"mean free path ell = {ell:.2f} nm, atom spacing a = "
      f"{atom_spacing} nm")
print(f"estimated line resistivity = {rho_line(W):.2f} microohm cm, "
      f"smooth-line resistance = {r_per_um:.1f} ohm/um")
print(f"z = W/(pi xi) = {W/(np.pi*xi):.4f}, "
      f"digamma(z) = {digamma(W/(np.pi*xi)):.4f}")
print(f"prefactor 4 sigma^2/(pi xi W) = "
      f"{100*4*sigma**2/(np.pi*xi*W):.4f} %")
print("two independent edges, exponential autocorrelation:")
for name, K in cutoffs.items():
    pen = 2 * edge_penalty(sigma, xi, W, K)
    closed = 2 * edge_penalty_closed(sigma, xi, W, K)
    print(f" K = {name} = {K:.3f} /nm: penalty {100*pen:.3f} % "
          f"(closed form {100*closed:.3f} %), {pen*r_per_um:.2f} ohm/um, "
          f"rms slope {np.sqrt(slope_square(K)):.3f}")
print(f"gain per decade of K = {100*decade:.3f} % "
      f"(formula {100*decade_formula:.3f} %)")
print(f"long-wavelength estimate 2 sigma^2/W^2 = {200*sigma**2/W**2:.3f} %")
print(f"Gaussian autocorrelation, no cutoff: penalty "
      f"{100*gauss_penalty:.3f} %")
print("ratio of successive decades for tail k^(-1-2 alpha): "
      + ", ".join(f"alpha {a}: {r:.3f}" for a, r in ratios.items()))
print(f"rms slope reaches 1 at K = {K_slope:.1f} /nm, "
      f"wavelength {2*np.pi/K_slope:.3f} nm")
print("NEGLECTED EFFECTS for these numbers")
print(f"surface scattering raises smooth-line resistivity by an estimated "
      f"{100*(rho_line(W)/rho_bulk-1):.1f} %")
print(f"its width dependence adds an estimated {100*(series_surface-series):.3f} % "
      f"to the long-wavelength penalty")
print(f"spread of mean width over {line_length:.0f} nm: "
      f"{np.sqrt(mean_width_var):.3f} nm = "
      f"{100*np.sqrt(mean_width_var)/W:.2f} % of W")
pen_ell = 2 * edge_penalty(sigma, xi, W, cutoffs["1/ell"])
print(f"temperature rise equal to the penalty at K = 1/ell: "
      f"{pen_ell/temp_coeff:.2f} K (coefficient {temp_coeff} /K, rough)")
print(f"ell/W = {ell/W:.2f}, ell/xi = {ell/xi:.2f}")
print("all assertions hold")
```

Printed output:

```
KERNEL TEST, two correlated edges (penalty / amplitude^2, W = 1)
finite elements 0.9491, second order 0.9502, without cross term 1.4906
LAPLACE TEST, one rough edge, W = 3 xi, period 8 xi
small sigma = 0.005 xi: penalty / (sigma/xi)^2
 K xi =   3.14: bounds 0.2657 to 0.2663, second order 0.2661
 K xi =  12.57: bounds 0.5282 to 0.5337, second order 0.5339
 K xi =  50.27: bounds 0.8158 to 0.8244, second order 0.8226
large sigma = 0.5 xi: penalty in %, mean of h and -h
 K xi =   3.14: bounds 6.40 to 6.42, second order 6.65, least-width bound 34.2
 K xi =  12.57: bounds 10.35 to 10.76, second order 13.35, least-width bound 38.9
 K xi =  50.27: bounds 12.94 to 13.86, second order 20.57, least-width bound 40.1
 growth from K xi = 12.6 to 50.3: full 2.85 %, second order 7.22 %
EXAMPLE, ruthenium-like line (rough typical inputs)
W = 20 nm, thickness = 40 nm, sigma = 1 nm, xi = 20 nm
bulk resistivity = 8 microohm cm, resistivity x mean free path = 5e-16 ohm m^2
mean free path ell = 6.25 nm, atom spacing a = 0.27 nm
estimated line resistivity = 9.41 microohm cm, smooth-line resistance = 117.6 ohm/um
z = W/(pi xi) = 0.3183, digamma(z) = -3.2902
prefactor 4 sigma^2/(pi xi W) = 0.3183 %
two independent edges, exponential autocorrelation:
 K = 1/ell = 0.160 /nm: penalty 0.568 % (closed form 0.568 %), 0.67 ohm/um, rms slope 0.055
 K = 2pi/ell = 1.005 /nm: penalty 1.139 % (closed form 1.139 %), 1.34 ohm/um, rms slope 0.172
 K = pi/a = 11.636 /nm: penalty 1.918 % (closed form 1.918 %), 2.25 ohm/um, rms slope 0.607
gain per decade of K = 0.733 % (formula 0.733 %)
long-wavelength estimate 2 sigma^2/W^2 = 0.500 %
Gaussian autocorrelation, no cutoff: penalty 0.758 %
ratio of successive decades for tail k^(-1-2 alpha): alpha 0.4: 1.585, alpha 0.5: 1.000, alpha 0.6: 0.631
rms slope reaches 1 at K = 31.5 /nm, wavelength 0.200 nm
NEGLECTED EFFECTS for these numbers
surface scattering raises smooth-line resistivity by an estimated 17.6 %
its width dependence adds an estimated 0.103 % to the long-wavelength penalty
spread of mean width over 1000 nm: 0.280 nm = 1.40 % of W
temperature rise equal to the penalty at K = 1/ell: 1.42 K (coefficient 0.004 /K, rough)
ell/W = 0.31, ell/xi = 0.31
all assertions hold
```
